# Does a half-filled S-state shell have zero quadrupole constant?: verification in Python

```python
# Result under test: the quadrupole constant B of a half-filled shell l^(2l+1)
# with an S ground term. It is zero for the pure LS state, whatever the radial
# integrals; spin-orbit mixing makes it nonzero. For Coulomb integrals taken with
# one common radial function, as in this model:
#   B1 = 4 l(l+1)/(15(2l+1)) * Q zeta D / gapP,
#        D = (l+2) Rpp - (l-1) Rmm - 3 Rpm
#   B3 = l(l+1)(2l+1)/5 * Q R zeta^3 / (gapP^2 gapD)   (common radial integral R)
# Rpp, Rpm, Rmm: integrals of (P P' + Q Q')/r^3 for j = l+1/2 (p), l-1/2 (m).
# gapP, gapD: Coulomb energies of the one-spin-flip P and D terms above S.
# Left out: radial functions that differ with j also make the Coulomb integrals
# depend on j. This mixes in the P term even at zeta = 0, and its effect on B can
# be comparable to that of zeta.
# B = -Q <JJ| sum (3 cos^2 - 1)/r^3 |JJ>; Hartree units; Q is the nuclear moment.
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gammainc, gammaln
from sympy.physics.wigner import wigner_3j, wigner_6j

alpha = sc.fine_structure
c = 1.0 / alpha
bohr = sc.physical_constants["Bohr radius"][0]
hartree_hz = sc.physical_constants["hartree-hertz relationship"][0]
khz_per_au = hartree_hz * 1e-28 / bohr**2 / 1e3   # for Q = 1 barn


def dirac_orbital(Z, n, kappa):
    """Energy without rest energy and unnormalized P(r), Q(r) in field -Z/r."""
    gam = np.sqrt(kappa**2 - (Z / c)**2)
    nr = n - abs(kappa)
    E = c**2 * np.expm1(-0.5 * np.log1p((Z / c / (nr + gam))**2))
    lam = np.sqrt(-E * (2 + E / c**2))
    p, q = [Z / c], [gam + kappa]
    for i in range(1, nr + 1):
        mat = [[gam + i + kappa, -Z / c], [Z / c, gam + i - kappa]]
        rhs = [lam * p[-1] + (2 * c + E / c) * q[-1],
               lam * q[-1] - E / c * p[-1]]
        pi, qi = np.linalg.solve(mat, rhs)
        p.append(pi)
        q.append(qi)

    def PQ(r):
        f = r**gam * np.exp(-lam * r)
        return (f * sum(a * r**i for i, a in enumerate(p)),
                f * sum(a * r**i for i, a in enumerate(q)))

    # the functions must satisfy the radial Dirac equations
    for r in np.array([0.3, 1.0, 1.7]) * n * n / Z:
        h = 1e-4 * r
        P, Q = PQ(r)
        dP, dQ = [(8 * (a - b) - (a2 - b2)) / (12 * h) for a, b, a2, b2 in
                  zip(PQ(r + h), PQ(r - h), PQ(r + 2 * h), PQ(r - 2 * h))]
        w = (E + Z / r) / c
        scaleP = abs(dP) + abs(kappa * P / r)
        scaleQ = abs(dQ) + abs(kappa * Q / r) + abs(w * P)
        assert abs(dP + kappa * P / r - (2 * c + w) * Q) < 1e-7 * scaleP
        assert abs(dQ - kappa * Q / r + w * P) < 1e-7 * scaleQ
    return E, PQ


def radial_data(Z, l):
    """zeta from the Dirac splitting, and Rpp, Rpm, Rmm, for n = l+1."""
    n = l + 1
    Ep, fp = dirac_orbital(Z, n, -(l + 1))
    Em, fm = dirac_orbital(Z, n, l)

    def integral(f, g, power):
        def integrand(r):
            a, b = f(r), g(r)
            return (a[0] * b[0] + a[1] * b[1]) * r**power
        mid = n * n / Z
        return sum(quad(integrand, lo, hi, epsabs=0, epsrel=1e-10, limit=200)[0]
                   for lo, hi in ((0, mid), (mid, 3 * mid), (3 * mid, 12 * mid)))

    npp, nmm = integral(fp, fp, 0), integral(fm, fm, 0)
    sign = np.sign(integral(fp, fm, 0))
    R = np.array([integral(fp, fp, -3) / npp,
                  sign * integral(fp, fm, -3) / np.sqrt(npp * nmm),
                  integral(fm, fm, -3) / nmm])
    return (Ep - Em) / (l + 0.5), R


def slater(Z, l, k):
    """F^k of the nodeless nonrelativistic orbital n = l+1."""
    n = l + 1
    a, s = 2 * Z / n, 2 * n + 1

    def integrand(x):   # x = a r
        dens = np.exp((s - 1) * np.log(x) - x - gammaln(s))
        inner = np.exp(gammaln(s + k) - gammaln(s)) * gammainc(s + k, x)
        return 2 * dens * inner * x**(-k - 1)
    return a * quad(integrand, 1e-12, 100, epsrel=1e-11, limit=200)[0]


def parity(det, i):
    return -1 if bin(det & ((1 << i) - 1)).count("1") % 2 else 1


class Shell:
    """All determinants of l^(2l+1) with M_J = l + 1/2."""

    def __init__(self, l, F):
        self.l = l
        N, n = 2 * l + 1, 4 * l + 2
        self.n = n
        m = [i // 2 - l for i in range(n)]
        s = [1 - 2 * (i % 2) for i in range(n)]      # twice the spin projection
        self.dets = [sum(1 << i for i in occ) for occ in combinations(range(n), N)
                     if sum(2 * m[i] + s[i] for i in occ) == N]
        self.index = {d: i for i, d in enumerate(self.dets)}
        self.S = self.index[sum(1 << i for i in range(0, n, 2))]
        gaunt = {}
        for k in F:
            z = float(wigner_3j(l, k, l, 0, 0, 0))
            for a in range(-l, l + 1):
                for b in range(-l, l + 1):
                    x = 0.0 if abs(a - b) > k else float(
                        wigner_3j(l, k, l, -a, a - b, b))
                    gaunt[k, a, b] = (-1)**a * N * z * x
        ls, lzsz, C = np.zeros((n, n)), np.zeros((n, n)), np.zeros((n, n))
        for i in range(n):
            lzsz[i, i] = m[i] * s[i] / 2
            C[i, i] = gaunt[2, m[i], m[i]]
            if s[i] == 1 and m[i] < l:
                f = 2 * (m[i] + 1 + l) + 1
                ls[i, f] = ls[f, i] = 0.5 * np.sqrt(l * (l + 1) - m[i] * (m[i] + 1))
        ls += lzsz
        val, vec = np.linalg.eigh(ls)
        up, dn = vec[:, val > 0], vec[:, val < 0]
        Pp, Pm = up @ up.T, dn @ dn.T
        self.V, self.Vz = self.one_body(ls), self.one_body(lzsz)
        self.T = [self.one_body(h) for h in
                  (Pp @ C @ Pp, Pp @ C @ Pm + Pm @ C @ Pp, Pm @ C @ Pm)]

        def coul(a, b, e, f):
            if s[a] != s[e] or s[b] != s[f] or m[a] + m[b] != m[e] + m[f]:
                return 0.0
            return sum(F[k] * gaunt[k, m[a], m[e]] * gaunt[k, m[f], m[b]] for k in F)

        pairs = list(combinations(range(n), 2))
        table = {}
        for e, f in pairs:
            row = []
            for a, b in pairs:
                if s[a] + s[b] == s[e] + s[f] and m[a] + m[b] == m[e] + m[f]:
                    row.append((a, b, coul(a, b, e, f) - coul(a, b, f, e)))
            table[e, f] = row
        self.H = np.zeros((len(self.dets),) * 2)
        for col, det in enumerate(self.dets):
            for e, f in combinations([i for i in range(n) if det >> i & 1], 2):
                d1 = det ^ (1 << e)
                d2 = d1 ^ (1 << f)
                sg = parity(det, e) * parity(d1, f)
                for a, b, v in table[e, f]:
                    if d2 >> a & 1 or d2 >> b & 1:
                        continue
                    d3 = d2 | (1 << b)
                    row = self.index[d3 | (1 << a)]
                    self.H[row, col] += sg * parity(d2, b) * parity(d3, a) * v

    def one_body(self, h):
        M = np.zeros((len(self.dets),) * 2)
        for col, det in enumerate(self.dets):
            for b in range(self.n):
                if not det >> b & 1:
                    continue
                rem = det ^ (1 << b)
                for a in range(self.n):
                    if abs(h[a, b]) > 1e-12 and not rem >> a & 1:
                        M[self.index[rem | (1 << a)], col] += (
                            parity(det, b) * parity(rem, a) * h[a, b])
        return M

    def B(self, zeta, R):
        """B/Q of the lowest state, and the weight outside the pure S state."""
        v = np.linalg.eigh(self.H + zeta * self.V)[1][:, 0]
        T = sum(r * t for r, t in zip(R, self.T))
        return -2 * v @ T @ v, 1 - v[self.S]**2


def gap_formula(l, L, F):
    return sum(F[k] * (2 * l + 1)**2 * float(wigner_3j(l, k, l, 0, 0, 0))**2
               * (1 / (2 * l + 1) - (-1)**L * float(wigner_6j(l, l, k, l, l, L)))
               for k in F)


def D_combination(l, R):
    return (l + 2) * R[0] - 3 * R[1] - (l - 1) * R[2]


def B_first(l, zeta, R, gapP):
    return 4 * l * (l + 1) / (15 * (2 * l + 1)) * zeta * D_combination(l, R) / gapP


def B_third(l, zeta, R, gapP, gapD):
    return l * (l + 1) * (2 * l + 1) / 5 * R * zeta**3 / (gapP**2 * gapD)


print(f"B for B/Q = 1 a.u. and Q = 1 barn: {khz_per_au:.2f} kHz")
for name, l, Z in (("3d5", 2, 10), ("4f7", 3, 30)):
    n = l + 1
    R0 = Z**3 / (n**3 * l * (l + 0.5) * (l + 1))     # nonrelativistic <r^-3>
    zeta, R = radial_data(Z, l)
    assert abs(zeta / (0.5 * alpha**2 * Z * R0) - 1) < 0.1  # Pauli limit, O(Za)^2
    # D/R0 is proportional to (Z alpha)^2 at small Z
    coef = []
    for z in (1, 2):
        r0 = z**3 / (n**3 * l * (l + 0.5) * (l + 1))
        r = radial_data(z, l)[1]
        assert np.allclose(r, r0, rtol=2e-3)
        coef.append(D_combination(l, r) / r0 / (z * alpha)**2)
    assert abs(coef[1] / coef[0] - 1) < 0.01

    F = {k: slater(Z, l, k) for k in range(0, 2 * l + 1, 2)}
    sh = Shell(l, F)
    assert np.allclose(sh.H, sh.H.T, atol=1e-10)
    S = np.zeros(len(sh.dets))
    S[sh.S] = 1
    E_S = sh.H[sh.S, sh.S]
    assert abs(np.linalg.eigvalsh(sh.H)[0] - E_S) < 1e-9

    # spin-orbit coupling leads from S to one P term, and on to one D term
    P = sh.V @ S
    Dv = sh.Vz @ P
    assert abs(P @ P - l * (l + 1) * (2 * l + 1) / 6) < 1e-10
    gaps = []
    for L, vec in ((1, P), (2, Dv)):
        gap = vec @ sh.H @ vec / (vec @ vec) - E_S
        assert np.linalg.norm(sh.H @ vec - (gap + E_S) * vec) < 1e-8
        assert abs(gap - gap_formula(l, L, F)) < 1e-8
        gaps.append(gap)
    gapP, gapD = gaps

    # pure S state: zero for arbitrary, strongly different radial integrals
    odd_R, same = np.array([1.3, 1.1, 0.7]), np.ones(3)
    assert abs(sh.B(0.0, odd_R)[0]) < 1e-10
    # first-order law with different radial integrals
    x = 1e-3 * gapP
    b1, b2 = sh.B(x, odd_R)[0], sh.B(2 * x, odd_R)[0]
    assert abs(b1 / B_first(l, x, odd_R, gapP) - 1) < 2e-3
    # third-order law with a common radial integral
    y = 3e-3 * gapP
    c1, c2 = sh.B(y, same)[0], sh.B(2 * y, same)[0]
    assert abs(c1 / B_third(l, y, 1.0, gapP, gapD) - 1) < 5e-3
    # B is odd in zeta, also far outside perturbation theory
    for RR in (odd_R, same):
        bp, bm = sh.B(0.2 * gapP, RR)[0], sh.B(-0.2 * gapP, RR)[0]
        assert abs(bp + bm) < 1e-9 and abs(bp) > 1e-4
    # strong spin-orbit limit: one j = l+1/2 electron outside a closed subshell
    strong = sh.B(1e4 * gapP, same)[0]
    assert abs(strong - 2 * l / (2 * l + 3)) < 1e-3

    pure = sh.B(0.0, R)[0]
    mixing = sh.B(zeta, R0 * same)[0]
    full, weight = sh.B(zeta, R)
    first = B_first(l, zeta, R, gapP)
    third = B_third(l, zeta, R0, gapP, gapD)
    # the neglected terms are of relative order (zeta/gap)^2 and (Z alpha)^2
    assert abs(full - first - third) < 0.1 * (abs(first) + abs(third))
    assert abs(mixing / third - 1) < 0.1
    u = khz_per_au
    print(f"--- model shell {name}, orbital charge Z = {Z}, Q = 1 barn")
    print(f"determinants with M = J: {len(sh.dets)}")
    print("Slater F^k (hartree): " + ", ".join(f"F{k} = {F[k]:.5f}" for k in F if k))
    print(f"zeta = {zeta:.6e} hartree")
    print(f"gapP = {gapP:.5f}, gapD = {gapD:.5f} hartree; zeta/gapP = {zeta/gapP:.5f}")
    print(f"nonrelativistic <r^-3> = {R0:.5f} a.u.")
    print(f"Rpp, Rpm, Rmm = {R[0]:.5f}, {R[1]:.5f}, {R[2]:.5f} a.u.")
    print(f"D = {D_combination(l, R):.5f} a.u.")
    print(f"D/(<r^-3> (Z alpha)^2) at Z = 1: {coef[0]:.4f}, at Z = 2: {coef[1]:.4f}")
    print(f"weight outside pure S state = {weight:.4e}")
    print(f"B, pure S, relativistic radial functions: {abs(pure)*u:.1e} kHz (size)")
    print(f"B, mixing, common radial function: {mixing*u:.4f} kHz")
    print(f"B, mixing and relativistic radial functions: {full*u:.4f} kHz")
    print(f"B1 formula = {first*u:.4f} kHz, B3 formula = {third*u:.4f} kHz")
    print(f"B1 + B3 = {(first+third)*u:.4f} kHz")
    print(f"B of one j = l+1/2 electron, common R: {2*l/(2*l+3)*R0*u:.1f} kHz")
    print(f"doubling small zeta: B grows by {b2/b1:.3f} (different R),"
          f" {c2/c1:.3f} (common R)")
    print(f"strong-mixing limit of B/(Q R): {strong:.4f}")
print("done: every assertion held")
```

It prints:

```
B for B/Q = 1 a.u. and Q = 1 barn: 234964.78 kHz
--- model shell 3d5, orbital charge Z = 10, Q = 1 barn
determinants with M = J: 26
Slater F^k (hartree): F2 = 0.45421, F4 = 0.29622
zeta = 6.580325e-04 hartree
gapP = 0.20595, gapD = 0.21804 hartree; zeta/gapP = 0.00320
nonrelativistic <r^-3> = 2.46914 a.u.
Rpp, Rpm, Rmm = 2.47184, 2.47276, 2.47979 a.u.
D = -0.01072 a.u.
D/(<r^-3> (Z alpha)^2) at Z = 1: -0.8125, at Z = 2: -0.8126
weight outside pure S state = 5.1047e-05
B, pure S, relativistic radial functions: 4.8e-11 kHz (size)
B, mixing, common radial function: 0.1073 kHz
B, mixing and relativistic radial functions: -2.4672 kHz
B1 formula = -2.5747 kHz, B3 formula = 0.1073 kHz
B1 + B3 = -2.4674 kHz
B of one j = l+1/2 electron, common R: 331520.0 kHz
doubling small zeta: B grows by 2.000 (different R), 8.001 (common R)
strong-mixing limit of B/(Q R): 0.5714
--- model shell 4f7, orbital charge Z = 30, Q = 1 barn
determinants with M = J: 237
Slater F^k (hartree): F2 = 0.84421, F4 = 0.56405, F6 = 0.41731
zeta = 8.054191e-03 hartree
gapP = 0.31197, gapD = 0.36441 hartree; zeta/gapP = 0.02582
nonrelativistic <r^-3> = 10.04464 a.u.
Rpp, Rpm, Rmm = 10.09716, 10.10293, 10.18337 a.u.
D = -0.18974 a.u.
D/(<r^-3> (Z alpha)^2) at Z = 1: -0.3892, at Z = 2: -0.3893
weight outside pure S state = 9.3367e-03
B, pure S, relativistic radial functions: 1.3e-09 kHz (size)
B, mixing, common radial function: 587.1392 kHz
B, mixing and relativistic radial functions: 67.0521 kHz
B1 formula = -526.1653 kHz, B3 formula = 584.0971 kHz
B1 + B3 = 57.9318 kHz
B of one j = l+1/2 electron, common R: 1573424.9 kHz
doubling small zeta: B grows by 2.000 (different R), 8.002 (common R)
strong-mixing limit of B/(Q R): 0.6667
done: every assertion held
```
